\section*{Compensation removes carriers but adds charged scatterers}

\section{Which density goes into the scattering rate?}

A mobility calculation for a doped semiconductor needs a density of charged impurities. If the layer holds donors at density $N_D$ and acceptors at a smaller density $N_A$, one must decide between $N_D-N_A$ and $N_D+N_A$. For the half-compensated example below, the first choice makes the impurity-limited mobility three times too high in the simplest model, and still more than twice too high when collisions between electrons are included.

The case for the difference is reasonable at first sight. An acceptor takes an electron from a donor, the two charges are opposite, and the crystal then conducts like one with fewer donors. Seen from far away, a positive and a negative ion do cancel. It seems to follow that compensation cleans the crystal electrically.

The carrier count does obey the difference. The scattering count does not, because the electron taken from the donor leaves a positive ion behind and makes a negative ion elsewhere. Both remain in the crystal.

\section{Counting charges}

Take an n-type crystal in which every acceptor is filled and holes are negligible. Let $n$ be the density of mobile electrons and $N_D^+$ that of ionised donors. Neutrality fixes the density $N_I$ of charged centres:
\begin{equation}
n+N_A=N_D^+,\qquad N_I=N_D^++N_A=n+2N_A .
\end{equation}
If all donors are ionised, $n=N_D-N_A$ and $N_I=N_D+N_A$.

Incomplete ionisation does not rescue the belief. For isolated donors of depth $E_d$ with twofold spin degeneracy, in Maxwell statistics, $N_D^+=N_D/(1+n/N_1)$, where $N_1=\tfrac12N_c e^{-E_d/kT}$ and $N_c$ is the effective density of band states. Inserting this in the neutrality condition and multiplying out gives
\begin{equation}
(n+N_A)(n+N_1)=N_DN_1 .
\end{equation}
The right side is constant when acceptors are added at fixed $N_D$ and $T$. Differentiation with respect to $N_A$ gives
\begin{equation}
\frac{dn}{dN_A}=-\frac{n+N_1}{2n+N_A+N_1},\qquad
\frac{dN_I}{dN_A}=2+\frac{dn}{dN_A}.
\end{equation}
The fraction lies between 0 and 1, so each added acceptor raises the number of charged centres by between one and two. In the cold the effect is stark. With the GaAs parameters used below, the hydrogen-like donor depth $E_d=e^2/(8\pi\varepsilon a)=5.5$ meV that follows from them ($\varepsilon$ is the permittivity and $a$ the effective Bohr radius defined below), and $N_D=10^{15}\,\mathrm{cm^{-3}}$, the uncompensated crystal at 10 K has $4.7\times10^{13}\,\mathrm{cm^{-3}}$ charged centres, since most donors are neutral. With $N_A=N_D/2$ it has $1.0\times10^{15}\,\mathrm{cm^{-3}}$.

\section{Why opposite signs do not cancel}

An electron scattered with wave-vector change $\mathbf q$ feels the sum of all centres. For charges $Z_j=\pm1$ at sites $\mathbf R_j$, the intensity is proportional to
\begin{equation}
\Big|\sum_j Z_je^{i\mathbf q\cdot\mathbf R_j}\Big|^2
=\sum_j Z_j^2+\sum_{i\ne j}Z_iZ_je^{i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)} .
\end{equation}
If the sites are independent and uniformly distributed, each phase factor in the second sum averages to zero for $\mathbf q\ne0$. The first sum counts every ion once, whatever its sign. Averaging over random arrangements of 40 donors and 20 acceptors gave 59.8, close to the total of 60 and far from the net charge of 20.

Cancellation needs correlated positions. A donor and an acceptor separated by $\mathbf d$ give $|1-e^{i\mathbf q\cdot\mathbf d}|^2=2-2\cos(\mathbf q\cdot\mathbf d)$. Averaging over the direction of $\mathbf d$, with $c$ the cosine of its angle to $\mathbf q$,
\begin{equation}
2-2\cdot\tfrac12\int_{-1}^{1}\cos(qdc)\,dc=2\left[1-\frac{\sin qd}{qd}\right].
\end{equation}
This vanishes for $qd\to0$, where the pair is a weak dipole, and tends to 2 for $qd\gg1$, where the ions scatter separately. The belief is therefore right for tight pairs.

\section{Fewer carriers also screen less}

Let $\phi$ be the potential around one ion of charge $Ze$ in a medium of permittivity $\varepsilon$. Electrons have energy $-e\phi$ there, so in Maxwell statistics their density changes by $n(e^{e\phi/kT}-1)\simeq ne\phi/kT$. Away from the ion, Poisson's equation becomes
\begin{equation}
\nabla^2\phi=\frac{\phi}{L^2},\qquad L^2=\frac{\varepsilon kT}{e^2n},\qquad
\phi=\frac{Ze}{4\pi\varepsilon r}e^{-r/L}.
\end{equation}
Fully ionised impurities are fixed and take no part in this response. Removing carriers lengthens $L$.

For an isotropic mass $m$, the Fourier transform of the electron's potential energy is $-Ze^2/[\varepsilon(q^2+L^{-2})]$. The Born approximation squares this after multiplication by $m/(2\pi\hbar^2)$. With the effective Bohr radius $a=4\pi\varepsilon\hbar^2/(me^2)$,
\begin{equation}
\frac{d\sigma}{d\Omega}=\frac{4Z^2}{a^2(q^2+L^{-2})^2}.
\end{equation}
The sign of $Z$ has dropped out. Loss of forward momentum carries a weight $u=1-\cos\theta$, and elastic scattering at wave number $k$ has $q^2=2k^2u$. For $Z^2=1$, substituting $y=2k^2L^2u$,
\begin{align}
\sigma_{\rm tr}&=\frac{8\pi}{a^2}\int_0^2\frac{u\,du}{(2k^2u+L^{-2})^2}
=\frac{2\pi}{a^2k^4}\int_0^{4k^2L^2}\frac{y\,dy}{(1+y)^2}
=\frac{2\pi}{a^2k^4}G,\\
G&=\ln(1+\gamma^2)-\frac{\gamma^2}{1+\gamma^2},\qquad \gamma=2kL .
\end{align}
The integrand in $y$ is positive, so $G$ grows with $L$. At every energy the rate $1/\tau=N_Iv\sigma_{\rm tr}$, with $v=\hbar k/m$, rises for two reasons: more centres and weaker screening.

\section{From the rate to the mobility}

In a weak field $F$ along $z$, the relaxation-time equation gives a change $-eF\tau v_zf_0/kT$ of the Maxwell distribution $f_0$. The mean velocity is then $-(eF/3kT)\langle v^2\tau\rangle$. With $x=E/kT$, $v^2=2kTx/m$ and the energy distribution $(2/\sqrt\pi)x^{1/2}e^{-x}$,
\begin{equation}
\mu=\frac em\,\frac{4}{3\sqrt\pi}\int_0^\infty x^{3/2}e^{-x}\tau(x)\,dx .
\end{equation}
Since $\tau\propto x^{3/2}/G$, the integrand is $x^3e^{-x}$ times a slowly varying factor, and it peaks near $x=3$. Holding $G$ at its value $G_3$ there and using $\int_0^\infty x^3e^{-x}dx=6$ gives
\begin{equation}
\mu\simeq\frac{4e\,a^2k_1^3}{\pi^{3/2}\hbar N_IG_3},\qquad k_1=\frac{\sqrt{2mkT}}{\hbar}.
\end{equation}

Consider lightly doped GaAs at 77 K with rough values: mass ratio 0.067, dielectric constant 12.9 and $N_D=10^{15}\,\mathrm{cm^{-3}}$. Then $a=10.19$ nm. The wave number at $E=3kT$ is $0.1871\,\mathrm{nm^{-1}}$, so $k_1=0.1871/\sqrt3=0.108\,\mathrm{nm^{-1}}$. Without acceptors, $G_3=5.50$ and $N_I=10^{-6}\,\mathrm{nm^{-3}}$, so
\[
\mu\simeq\frac{4(10.19)^2(0.108)^3}{\pi^{3/2}(10^{-6})(5.50)}\,\mathrm{nm^2}\times\frac e\hbar
\simeq2.6\times10^5\,\mathrm{cm^2/Vs}.
\]
The full integral gives $2.55\times10^5\,\mathrm{cm^2/Vs}$. Adding acceptors at fixed $N_D$ and $T$, with full ionisation, gives:

\begin{center}
\begin{tabular}{ccccc}
$N_A$ & $n$ & $N_I$ & $L$ & $\mu$\\
\multicolumn{3}{c}{($10^{15}\,\mathrm{cm^{-3}}$)} & (nm) & ($10^5\,\mathrm{cm^2/Vs}$)\\
0 & 1.00 & 1.00 & 69 & 2.55\\
0.25 & 0.75 & 1.25 & 79 & 1.94\\
0.50 & 0.50 & 1.50 & 97 & 1.51\\
0.75 & 0.25 & 1.75 & 138 & 1.17
\end{tabular}
\end{center}

Half compensation multiplies the mobility by 0.59. The scatterer count contributes $1/1.5=0.67$ and the longer screening length 0.89. The conductivity $en\mu$ falls further, from 41 to 12 S/cm, because $n$ has halved as well.

The sharpest refutation compares samples with equal $n$. Their $L$ and $\sigma_{\rm tr}(k)$ agree in this model, so
\begin{equation}
\frac{\mu_{\rm comp}}{\mu_{\rm uncomp}}=\frac{N_D-N_A}{N_D+N_A}.
\end{equation}
An uncompensated crystal with $5\times10^{14}$ donors per $\mathrm{cm^3}$ has $\mu=4.53\times10^5\,\mathrm{cm^2/Vs}$. The half-compensated one has the same carrier density and one third of that mobility.

\section{What the simple model leaves out}

\textbf{The sign of the charge.} At $E=3kT$, $ka=1.9$, which is not large, so the Born approximation is not obviously safe. Solving the radial Schr\"odinger equation numerically for single screened centres, attractive for donors and repulsive for acceptors, changes the half-compensation factor from 0.59 to 0.62 and the equal-$n$ factor from 0.333 to 0.343. The sign matters little for these mobility ratios, which are weighted towards fast electrons. The cross sections themselves differ more: at $L=97$ nm a donor scatters about 9\% more strongly than an acceptor at $E=3kT$ and about 25\% more at $E=kT$.

\textbf{Collisions between electrons.} These conserve total momentum but reshape the distribution, and they matter more. Write its relative distortion as $v_z[c_0+c_1p(x)]$ with $p=\tfrac52-x$. Since $\int_0^\infty x^{3/2}e^{-x}p\,dx=0$, the field drives the first term alone, and that term alone carries current. Projecting the Boltzmann equation on both terms gives $R_{00}c_0+R_{01}c_1=s$ and $R_{01}c_0+R_{11}c_1=0$, where $s$ is the drive. Hence
\begin{equation}
\mu\propto\frac{1}{R_{00}-R_{01}^2/R_{11}} .
\end{equation}
Impurities contribute $N_I\int_0^\infty e^{-x}G\,(1,p,p^2)\,dx$ to $(R_{00},R_{01},R_{11})$. For constant $G$ this is $N_IG(1,\tfrac32,\tfrac{13}{4})$.

Momentum conservation removes any electron--electron part from $R_{00}$ and $R_{01}$. For $R_{11}$, treat the collisions as small kicks perpendicular to the relative velocity $\mathbf g$, with mean-square momentum transfer per unit time proportional to $1/g$. Measure velocities in $\sqrt{2kT/m}$. An impurity acting on $v_z$ gives $\langle(1-v_z^2/v^2)/v\rangle=4/(3\sqrt\pi)$, which sets the unit. For two electrons the kicks are opposite, so what counts is the difference $\mathbf D$ of the velocity gradients of $v_z(\tfrac52-v^2)$. With $\mathbf V$ the mean velocity of the pair and $\perp$ meaning perpendicular to $\mathbf g$,
\begin{equation}
\mathbf D_\perp=-2(\mathbf V\cdot\mathbf g)\,\hat{\mathbf z}_\perp-2g_z\mathbf V_\perp .
\end{equation}
Each component of $\mathbf V$ has variance $\tfrac14$, and its parallel and perpendicular parts are uncorrelated. With $c=g_z/g$, the average of $D_\perp^2$ over $\mathbf V$ is $g^2[(1-c^2)+2c^2]=g^2(1+c^2)$, or $\tfrac43g^2$ after averaging over directions. A factor $\tfrac12$ avoids counting pairs twice, and $\langle g\rangle=2\sqrt{2/\pi}$. The result is $\tfrac12\cdot\tfrac43\langle g\rangle=4\sqrt2/(3\sqrt\pi)$, which is $\sqrt2$ in the chosen unit. Thus $R_{11}$ gains $\sqrt2\,nG$, and for constant $G$
\begin{equation}
\mu\propto\frac1{N_I}\,\frac{\tfrac{13}{4}N_I+\sqrt2\,n}{N_I+\sqrt2\,n}.
\end{equation}
The second factor rises as $n/N_I$ falls: compensation weakens this extra loss and so offsets part of the mobility drop. Keeping the energy dependence of $G$ for impurities, and its $e^{-x}$-weighted mean for electron pairs, gives $1.74\times10^5\,\mathrm{cm^2/Vs}$ without acceptors and $1.24\times10^5$ at half compensation. The factor is 0.71 instead of 0.59, and the equal-$n$ factor is 0.41 instead of 0.33. These are estimates. Using the screened Born cross section of the electron pair itself (reduced mass, exchange included) weakens the electron--electron term by 25--30\%, and with five terms in the expansion the mobilities become about $1.9\times10^5$ and $1.3\times10^5\,\mathrm{cm^2/Vs}$ and the factors 0.69 and 0.40. The direction of the effect survives.

\textbf{Screening at low carrier density.} At half compensation $L=97$ nm exceeds the typical impurity spacing of 87 nm, so the picture of one ion in its own cloud is strained. Replacing $L$ by half the spacing in both samples gives a factor 0.71. This lies above the 0.67 of the count alone, so with this cutoff the screening contribution is a small gain, and the equal-$n$ factor becomes 0.39 because the cutoff differs between the two samples. The count of centres is the robust part; the size and even the sign of the screening contribution depend on the model. Near complete compensation, uniform screening cannot be trusted.

\textbf{Pairing.} At $E=3kT$ and $L=97$ nm, pairs 2, 10 and 50 nm apart have 1.5\%, 27\% and 76\% of the cross section of two separate ions. The mean distance from a randomly placed donor to its nearest acceptor is 70 nm. If the ions last moved near 900 K, their unscreened attraction would raise the pair probability at that distance by about 2\%, which supports random sites there. A process that forms tight pairs would break the assumption and reduce the scattering.

\section{Beside a real layer}

These parameters resemble a lightly doped GaAs epitaxial layer at liquid-nitrogen temperature. Such a layer also scatters electrons from lattice vibrations, the largest omission for the absolute mobility. Adding a constant relaxation time for a rough lattice mobility of $3\times10^5\,\mathrm{cm^2/Vs}$, without electron--electron collisions, lowers the totals to $1.19\times10^5$ and $0.88\times10^5\,\mathrm{cm^2/Vs}$ for no and half compensation. The drop is then 26\% of the uncompensated value, not 41\%. Partial freeze-out, with screening by rearranged donor charge included but neutral-donor scattering left out, gives $2.74\times10^5$ and $1.55\times10^5\,\mathrm{cm^2/Vs}$ for charged centres alone. Neutral donors would lower both values, the uncompensated one more, so this pair overstates the drop. Degeneracy changes $L^2$ by 0.6\% in the uncompensated sample. The numerical output lists these cases. A constant lattice relaxation time is crude, since optical-phonon emission sets in at 36 meV, above which about a fifth of the impurity-limited mobility integral lies. Energy-dependent acoustic, piezoelectric and polar optical scattering with typical GaAs constants gives totals nearer $1.0\times10^5$ and $0.75\times10^5\,\mathrm{cm^2/Vs}$, with a similar drop of about 26\%. The factor of three refers to impurity scattering alone: for the total mobility the equal-$n$ factor is then about 0.57 at 77 K and 0.97 at 300 K, where phonons dominate at this doping.

For randomly placed, fully ionised dopants, the calculation should use $N_D-N_A$ for the carriers and their screening, and $N_D+N_A$ for the scatterers. A measured carrier density alone cannot supply the second number.

\section*{Computed results}
\begin{verbatim}
Mass ratio 0.067, dielectric constant 12.9, T = 77.0 K
Donor density = 1.00e+15 cm^-3
Thermal energy = 6.635 meV
Effective Bohr radius = 10.19 nm
Hydrogen-like donor depth = 5.48 meV
Wave number at 3 kT = 0.1871 1/nm; k*a = 1.91
Table: NA, n, NI (cm^-3); L (nm); mobility (cm2/Vs); cond. (S/cm)
  0.00e+00 1.00e+15 1.00e+15 68.8 2.549e+05 40.84
  2.50e+14 7.50e+14 1.25e+15 79.4 1.939e+05 23.3
  5.00e+14 5.00e+14 1.50e+15 97.3 1.511e+05 12.1
  7.50e+14 2.50e+14 1.75e+15 137.6 1.166e+05 4.671
G at 3 kT, NA=0: 5.499; half compensated: 6.190
Closed-form mobility, NA=0 = 2.597e+05 cm2/Vs
Half/none mobility ratio = 0.593
  from scatterer count alone = 0.667
  from weaker screening = 0.889
Uncompensated, same n: mobility = 4.533e+05 cm2/Vs
Compensated/uncompensated at same n = 0.333
Random-site intensity, 40 donors 20 acceptors = 59.84
With 20 close pairs = 32.15; formula = 31.92
Weak-charge wave/Born cross section = 0.99995
Partial-wave mobility, none = 2.639e+05 cm2/Vs
Partial-wave mobility, half = 1.624e+05 cm2/Vs
Partial-wave half/none ratio = 0.615
Partial-wave same-n ratio = 0.343
Dissipation elements ei00 ei01 ei11 ee11 = 0.999 1.496 3.241 1.415
Two-term/full mobility without e-e = 0.986
Mobility with e-e, table order (cm2/Vs) = 1.74e+05 1.451e+05 1.237e+05 1.043e+05
With e-e: half/none = 0.711; same n = 0.408
Freeze-out 77 K, none: n = 9.302e+14, NI = 9.302e+14 cm^-3
Freeze-out 77 K, half: n = 4.639e+14, NI = 1.464e+15 cm^-3
Freeze-out mobility none, half = 2.738e+05, 1.548e+05 cm2/Vs
Charged centres at 10 K, none = 4.680e+13 cm^-3
Charged centres at 10 K, half = 1.002e+15 cm^-3
Degeneracy change of L^2, NA=0 = 0.62 %
Rough lattice mobility input = 3.0e+05 cm2/Vs
Total mobility none, half = 1.189e+05, 8.778e+04 cm2/Vs
Half-spacing cutoffs none, half = 50.0, 43.7 nm
Half/none ratio with these cutoffs = 0.705
Pair/separate cross section at 2, 10, 50 nm = 0.0147 0.2670 0.7620
Mean distance to nearest acceptor = 69.8 nm
Coulomb length at 900 K = 1.44 nm
Pair excess at that distance = 2.1 %
\end{verbatim}
